## Diffusion admittance of a long diode: limits and scaling

### Model and result

Consider a one-sided p⁺–n junction. The uniformly doped neutral n region occupies $x>0$, and its edge at $x=0$ is taken as fixed. The premises are:

- Injection is low, so the excess hole density $p'$ obeys a linear diffusion equation with constant diffusivity $D$ and lifetime $\tau$.
- The whole applied voltage $V$ drops across the junction and sets the edge density instantaneously.
- Electron injection into the p⁺ side and recombination in the depletion layer are omitted. The displacement current of the depletion layer is not counted in $Y$.

With $q>0$ the elementary charge, $A$ the junction area and $p_0$ the equilibrium hole density,

$$\frac{\partial p'}{\partial t}=D\frac{\partial^2 p'}{\partial x^2}-\frac{p'}{\tau},\qquad p'(0,t)=p_0\left(e^{qV/kT}-1\right),\qquad p'(\infty,t)=0 .$$

The current is $-qAD\,\partial p'/\partial x$ at $x=0$. In the steady state $p'$ decays over $L=\sqrt{D\tau}$, which gives $I=I_0(e^{qV/kT}-1)$ with $I_0=qADp_0/L$.

Now add a small voltage $v\,e^{j\omega t}$. The edge density changes by $p_e\,qv/kT$, where $p_e=p_0e^{qV/kT}$ is taken at the dc voltage. The diffusion equation then gives a profile $e^{-sx/L}$ with $s=\sqrt{1+j\omega\tau}$ and $\operatorname{Re}s>0$. The slope at the edge yields

$$Y=g_0\sqrt{1+j\omega\tau},\qquad g_0=\frac{q^2ADp_e}{kTL}=\frac{q(I+I_0)}{kT}.$$

### What dimensional analysis fixes

The linear problem contains the time $\tau$ and the length $L$. A frequency adds one dimensionless group, $u=\omega\tau$, so $Y=g_0F(u)$ with $F(0)=1$.

The exponent at large $u$ also follows from scaling. At fixed $p_e$, $g_0\propto\tau^{-1/2}$. If $Y$ has a finite nonzero limit as $\tau\to\infty$ at fixed $\omega$, then $F$ must grow as $u^{1/2}$. The solution confirms this:

$$Y=\frac{q^2Ap_e\sqrt D}{kT}\sqrt{\frac1\tau+j\omega}.$$

At fixed voltage, the high-frequency limit therefore does not contain the lifetime. At fixed forward current $I\gg I_0$, $g_0\simeq qI/kT$ and the limit grows as $\sqrt\tau$.

### Frequency: small and large $\omega\tau$

Write $Y=G+j\omega C_d$ and $r=\sqrt{1+u^2}$. Separating real and imaginary parts gives

$$G=g_0\sqrt{\frac{r+1}{2}},\qquad C_d=\frac{g_0\tau}{2}\sqrt{\frac{2}{r+1}},\qquad \arg Y=\tfrac12\arctan u .$$

The product $GC_d=g_0^2\tau/2$ is independent of frequency: the conductance rises by the factor by which the capacitance falls.

**Low frequency.** Expanding the square root for $u\ll1$,

$$G\simeq g_0\left(1+\frac{u^2}{8}\right),\qquad C_d\simeq\frac{g_0\tau}{2}\left(1-\frac{u^2}{8}\right).$$

The factor $1/2$ follows from charge balance. The ac hole charge per unit voltage is $g_0\tau/s\simeq g_0\tau(1-ju/2)$. Its rate of change contributes $+j\omega g_0\tau$ to $Y$ at first order, while its recombination contributes $-j\omega g_0\tau/2$. Half of the static value $dQ/dV=g_0\tau$ remains.

**High frequency.** For $u\gg1$, write $s=\sqrt{ju}\,\sqrt{1+1/(ju)}$ and expand the second root:

$$G\simeq g_0\sqrt{\frac u2}\left(1+\frac1{2u}\right),\qquad \omega C_d\simeq g_0\sqrt{\frac u2}\left(1-\frac1{2u}\right),\qquad \arg Y\simeq\frac\pi4-\frac1{2u}.$$

To leading order $G=\omega C_d$, and $C_d$ falls as $\omega^{-1/2}$.

**Crossover.** The leading asymptotes of $G$ meet at $u=2$, and so do those of $C_d$. There $G/g_0=$ 1.27. The approach to the two limits is unequal: the low-frequency correction is quadratic in $u$, whereas the high-frequency correction falls as $1/u$.

### Bias: small and large $I/I_0$

Bias enters through $g_0$ alone. Near zero bias, $g_0=(qI_0/kT)(1+I/I_0)$, whose leading term is independent of current. Under strong forward bias, $g_0=(qI/kT)(1+I_0/I)$, and both $G$ and $C_d$ are proportional to current. The leading terms are equal at $I=I_0$, which is $V=(kT/q)\ln2$. Under reverse bias $I\to-I_0$ and $g_0$ vanishes as $e^{-q|V|/kT}$.

Low injection sets an upper limit. For donor density $N_D$, the condition $p_e\ll N_D$ reads $I+I_0\ll I_h$, with $I_h=qADN_D/L$.

### Length: small and large $w/L$

Let a contact at $x=w$ impose $p'=0$, and put $\lambda=w/L$. The ac profile becomes $\sinh[s(w-x)/L]/\sinh(s\lambda)$. With $g_\infty=q^2ADp_e/(kTL)$,

$$Y=g_\infty\,s\coth(s\lambda).$$

The static conductance is $g_w=g_\infty\coth\lambda$. Expanding to first order in $j\omega\tau$ gives the low-frequency capacitance

$$C_w=\frac{g_w\tau}{2}\left(1-\frac{2\lambda}{\sinh2\lambda}\right).$$

- **Long, $\lambda\gg1$:** $g_w\simeq g_\infty(1+2e^{-2\lambda})$ and $C_w\simeq(g_w\tau/2)(1-4\lambda e^{-2\lambda})$.
- **Short, $\lambda\ll1$:** $g_w\simeq(g_\infty/\lambda)(1+\lambda^2/3)$ and, to leading order, $C_w\simeq g_ww^2/(3D)$. The transit scale $w^2/D$ replaces the lifetime.

The two leading forms of $C_w/g_w$ meet at $\lambda=\sqrt{3/2}$. A short diode also reaches the square-root law: when $\omega\gg D/w^2$, $\coth(s\lambda)\to1$ and $Y\to g_\infty\sqrt{j\omega\tau}$.

### Amplitude: small and large $qv_1/kT$

For a voltage $v_1\cos\omega t$ added to the dc voltage, let $a=qv_1/kT$. If low injection holds throughout the cycle, the diffusion equation stays linear and the nonlinearity lies in the edge factor $e^{a\cos\omega t}$. Its mean is $\mathcal I_0(a)$ and its fundamental amplitude is $2\mathcal I_1(a)$, where $\mathcal I_n$ are modified Bessel functions. At fixed mean current $I$, the fundamental admittance of the long diode is

$$Y_1=g_0\sqrt{1+j\omega\tau}\;\frac{2\mathcal I_1(a)}{a\,\mathcal I_0(a)} .$$

The last factor is $1-a^2/8$ to leading correction for small $a$, and $(2/a)[1-1/(2a)]$ for large $a$. The leading forms meet at $a=2$.

### Numbers for a switching diode

Take a model of a gold-doped silicon switching diode with $\tau=$ 10 ns, $I=$ 10 mA and $T=$ 300 K. The following parameters are assumed: $I_0=$ 5 × 10⁻¹⁵ A, $D=$ 10 cm²/s, $w=$ 20 µm, $A=$ 0.001 cm² and $N_D=$ 10¹⁷ cm⁻³.

The basic scales are $g_0=$ 0.387 S, $g_0\tau/2=$ 1.93 nF and $L=$ 3.16 µm. The long-diode formulas give:

| Frequency (MHz) | $\omega\tau$ | $G$ (S) | $C_d$ (nF) | Phase (degrees) |
|---|---|---|---|---|
| 1 | 0.0628 | 0.387 | 1.93 | 1.80 |
| 30 | 1.88 | 0.484 | 1.55 | 31.0 |
| 1000 | 62.8 | 2.19 | 0.342 | 44.5 |

The crossover $\omega\tau=2$ lies at 31.8 MHz. The leading low-frequency correction reaches one percent at 4.50 MHz, and the leading high-frequency correction has fallen to one percent at 796 MHz.

The other groups locate this model within its limits:

| Group | Value in the model | Consequence |
|---|---|---|
| $I_0/I$ | 5.00 × 10⁻¹³ | $g_0\simeq qI/kT$ |
| $I/I_h$ | 0.0197 | low injection |
| $w/L$ | 6.32 | long diode |
| $4\lambda e^{-2\lambda}$ | 8.12 × 10⁻⁵ | relative length correction to $C_w/g_w$ |

The leading amplitude correction reaches one percent at $v_1=$ 7.31 mV, and the amplitude crossover $a=2$ lies at 51.7 mV.